# The Oersted Field at the Face of a Wide Metal Film: test program

```python
"""Oersted field next to the broad face of a wide metal film: B = mu0*J*t/2.

Current density J flows along x; the film has width w along y and thickness t
along z, centred on the origin. K = J*t is the sheet current density.
The film is taken as infinitely long, except in the loss from finite length.
The magnet of thickness tF lies on top; h is the height of its middle.
B is the field made by the current alone. Calculations use SI units.
Material parameters are rough values typical of a platinum/cobalt Hall bar.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

mu0, hbar, e = const.mu_0, const.hbar, const.e
nm, um, mT = 1e-9, 1e-6, 1e-3

J = 1e11
t, w, length = 5*nm, 5*um, 20*um
tF = 1*nm
h = t/2 + tF/2
K = J*t
B = mu0*K/2

nodes_u, weights_u = np.polynomial.legendre.leggauss(200)
nodes_z, weights_z = np.polynomial.legendre.leggauss(24)


def bar_field(y, z, width, thick, density, profile=lambda q: 1.0):
    """Sum fields of long wires over a rectangular section; return By, Bz.

    The substitution y' - y = s*sinh(u), s = |z - z'|, resolves near sources.
    """
    cuts = [-thick/2, thick/2]
    if abs(z) < thick/2:
        cuts.insert(1, z)
    by = bz = 0.0
    for low, high in zip(cuts[:-1], cuts[1:]):
        half = (high - low)/2
        for node, weight in zip(nodes_z, weights_z):
            source_z = (high + low)/2 + half*node
            s = abs(z - source_z)
            ua = np.arcsinh((-width/2 - y)/s)
            ub = np.arcsinh((width/2 - y)/s)
            u = (ua + ub)/2 + (ub - ua)/2*nodes_u
            wu = (ub - ua)/2*weights_u
            amount = half*weight*profile(source_z)
            by -= amount*np.sign(z - source_z)*np.sum(wu/np.cosh(u))
            bz -= amount*np.sum(wu*np.tanh(u))
    factor = mu0*density/(2*np.pi)
    return factor*by, factor*bz


# Main result, both faces, and independence of the current profile in z
above, _ = bar_field(0, h, w, t, J)
below, _ = bar_field(0, -h, w, t, J)
assert abs(above/(-B) - 1) < 2e-3   # finite width lowers the field slightly
assert abs(below/B - 1) < 2e-3
assert abs(B/mT - 0.31) < 0.005
skewed, _ = bar_field(0, h, w, t, J, lambda q: 1 + q/t)
assert abs(skewed/above - 1) < 1e-3

# Linear field inside the film
inside, _ = bar_field(0, 0.3*t, w, t, J)
assert abs(inside/(-mu0*J*0.3*t) - 1) < 3e-3

# Fall with height over the centre
heights = [h, 100*nm, 1000*nm]
height_fields = []
for z in heights:
    numeric = -bar_field(0, z, w, t, J)[0]
    formula = mu0*K/np.pi*np.arctan(w/(2*z))
    assert abs(numeric/formula - 1) < 1e-5
    height_fields.append(numeric)
width_loss = 1 - height_fields[0]/B
assert abs(width_loss/(4*h/(np.pi*w)) - 1) < 0.01

# Finite length: surface Biot-Savart sum against the solid-angle formula
a, b = length/2, w/2
ua, ub = np.arcsinh(a/h), np.arcsinh(b/h)
U, V = np.meshgrid(ua*nodes_u, ub*nodes_u, indexing="ij")
kernel = np.cosh(U)*np.cosh(V)/(1 + np.sinh(U)**2 + np.sinh(V)**2)**1.5
solid_numeric = ua*ub*(weights_u @ kernel @ weights_u)
solid_formula = 4*np.arctan(a*b/(h*np.sqrt(a*a + b*b + h*h)))
assert abs(solid_numeric/solid_formula - 1) < 1e-6
size_loss = 1 - solid_numeric/(2*np.pi)

# Side edge: half the in-plane field, and a large out-of-plane field
edge_y, edge_z = bar_field(w/2, h, w, t, J)
edge_thin = mu0*K/(2*np.pi)*np.log(w/h)
assert abs(abs(edge_y)/(B/2) - 1) < 2e-3
assert abs(edge_z/edge_thin - 1) < 0.03   # thin-sheet formula, real thickness
quarter_z = bar_field(w/4, h, w, t, J)[1]
quarter_formula = mu0*K/(4*np.pi)*np.log(
    ((3*w/4)**2 + h*h)/((w/4)**2 + h*h))
assert abs(quarter_z/quarter_formula - 1) < 1e-4


def field_difference(distance):
    by, bz = bar_field(w/2 - distance, h, w, t, J)
    return abs(bz) - abs(by)


crossing = brentq(field_difference, 0.01*w, 0.2*w)
crossing_formula = w/(np.exp(np.pi) + 1)
assert abs(crossing/crossing_formula - 1) < 0.03   # formula takes h << distance

# Spin-orbit torque: time evolution of a perpendicular macrospin
Ms, efficiency, Bk, damping = 1e6, 0.1, 0.2, 0.2
B_DL = hbar*efficiency*J/(2*e*Ms*tF)
gamma = e/const.m_e
spin_flow = efficiency*(J/e)*(hbar/2)   # angular momentum per area and time
sigma = np.array([0.0, 1.0, 0.0])


def spin_motion(time, m):
    field = np.array([0.0, above, Bk*m[2]])
    absorbed = sigma*np.dot(m, m) - m*np.dot(m, sigma)
    torque = -gamma*np.cross(m, field) + gamma*spin_flow/(Ms*tF)*absorbed
    return (torque + damping*np.cross(m, torque))/(1 + damping**2)


motion = solve_ivp(spin_motion, (0, 4e-9), [0.0, 0.0, 1.0],
                   rtol=1e-9, atol=1e-12)
tilt_x, tilt_y = np.abs(motion.y[:2, -1])
assert abs(tilt_x/(B_DL/Bk) - 1) < 0.01
assert abs(tilt_y/(B/Bk) - 1) < 0.01
assert motion.y[1, -1]*above > 0   # tilt follows the Oersted field

# Current in the magnet, taken as 0.3 of the density in the metal
J_magnet = 0.3*J
self_face = mu0*J_magnet*tF/2
self_numeric = bar_field(0, tF/2, w, tF, J_magnet)[0]
assert abs(self_numeric/(-self_face) - 1) < 2e-3
self_mean = sum(weight/2*bar_field(0, tF/2*node, w, tF, J_magnet)[0]
                for node, weight in zip(nodes_z, weights_z))
assert abs(self_mean) < 1e-6*self_face
shunt_loss = J_magnet*tF/(J*t + J_magnet*tF)

# Lateral return conductor of the same width
current = J*t*w
return_distance = 50*um
return_field = mu0*current/(2*np.pi*return_distance)
return_numeric = abs(bar_field(return_distance, h, w, t, J)[1])
assert abs(return_numeric/return_field - 1) < 0.01

# Induction: coupled filaments across the width, lengths in units of w
rho, frequency = 3e-7, 1e9
induction = frequency*mu0*t*w*np.log(2)/rho
count = 801
borders = np.linspace(-0.5, 0.5, count + 1)
centres = (borders[1:] + borders[:-1])/2


def log_primitive(x):
    return x*np.log(np.abs(x)) - x


log_sum = (log_primitive(centres[:, None] - borders[None, :-1])
           - log_primitive(centres[:, None] - borders[None, 1:]))
coupling = 2*np.pi*frequency*mu0*t*w/(2*np.pi*rho)
density = np.linalg.solve(np.eye(count) - 1j*coupling*log_sum,
                          np.ones(count, dtype=complex))
middle = density[count//2]
induction_numeric = abs(density[0] - middle)/abs(middle)
assert abs(induction_numeric/induction - 1) < 0.02   # last filament is off edge

# Joule heating through an oxide on a cold substrate
oxide, conductivity = 300*nm, 1.4
heat_flux = rho*J**2*t
heating = heat_flux*oxide/conductivity
ratio = w/(2*oxide)
near = quad(lambda s: np.sin(ratio*s)*np.tanh(s)/s**2, 0, 1)[0]
far = quad(lambda s: np.tanh(s)/s**2, 1, np.inf, weight="sin", wvar=ratio)[0]
heating_2d = heating*2/np.pi*(near + far)
assert abs(heating_2d/heating - 1) < 1e-3

print(f"Current density in metal: {J:.1e} A/m2")
print(f"Metal thickness: {t/nm:.1f} nm")
print(f"Metal width: {w/um:.1f} um")
print(f"Metal length (for finite-length loss only): {length/um:.1f} um")
print(f"Magnet thickness: {tF/nm:.1f} nm")
print(f"Height of magnet middle above metal midplane: {h/nm:.1f} nm")
print(f"Sheet current density K: {K:.1f} A/m")
print(f"Total current: {current*1e3:.2f} mA")
print(f"Oersted field, wide-film formula: {B/mT:.4f} mT")
print(f"Same field as H: {B/mu0:.1f} A/m")
print(f"By above, Biot-Savart quadrature: {above/mT:.4f} mT")
print(f"By below, Biot-Savart quadrature: {below/mT:.4f} mT")
for z, value in zip(heights, height_fields):
    print(f"Field over centre at height {z/nm:.0f} nm: {value/mT:.4f} mT")
print(f"Loss from finite width: {100*width_loss:.3f} percent")
print(f"Loss from finite width and length: {100*size_loss:.3f} percent")
print(f"In-plane field at side edge: {abs(edge_y)/mT:.4f} mT")
print(f"Out-of-plane field at side edge: {edge_z/mT:.3f} mT")
print(f"Same, thin-sheet formula: {edge_thin/mT:.3f} mT")
print(f"Equal components, distance from edge: {crossing/um:.3f} um")
print(f"Same, simple formula: {crossing_formula/um:.3f} um")
print(f"Magnetization (rough): {Ms:.1e} A/m")
print(f"Spin-torque efficiency (rough): {efficiency:.2f} (no unit)")
print(f"Net anisotropy field (chosen): {Bk/mT:.0f} mT")
print(f"Gilbert damping (chosen for fast settling): {damping:.1f} (no unit)")
print(f"Damping-like field: {B_DL/mT:.2f} mT")
print(f"Oersted / damping-like field: {B/B_DL:.4f} (no unit)")
print(f"Macrospin tilt along x, magnitude: {tilt_x*1e3:.2f} mrad")
print(f"Macrospin tilt along y, magnitude: {tilt_y*1e3:.2f} mrad")
print(f"Magnet/metal current-density ratio: {J_magnet/J:.2f} (no unit)")
print(f"Magnet self-field at its faces: {self_face/mT:.4f} mT")
print(f"Shunting loss at fixed total current: {100*shunt_loss:.2f} percent")
print(f"Return-wire distance: {return_distance/um:.0f} um")
print(f"Very long return wire, out-of-plane field: {return_field/mT:.4f} mT")
print(f"Metal resistivity (rough): {rho*1e8:.0f} uOhm cm")
print(f"Frequency for induction estimate: {frequency/1e9:.1f} GHz")
print(f"Edge-centre quadrature current difference: {100*induction:.4f} percent")
print(f"Same, coupled filaments: {100*induction_numeric:.4f} percent")
print(f"Oxide thickness: {oxide/nm:.0f} nm")
print(f"Oxide thermal conductivity (rough): {conductivity:.1f} W/(m K)")
print(f"Joule heat per area: {heat_flux:.2e} W/m2")
print(f"Temperature rise across oxide: {heating:.2f} K")
print("every check passed")
```

It prints:

```
Current density in metal: 1.0e+11 A/m2
Metal thickness: 5.0 nm
Metal width: 5.0 um
Metal length (for finite-length loss only): 20.0 um
Magnet thickness: 1.0 nm
Height of magnet middle above metal midplane: 3.0 nm
Sheet current density K: 500.0 A/m
Total current: 2.50 mA
Oersted field, wide-film formula: 0.3142 mT
Same field as H: 250.0 A/m
By above, Biot-Savart quadrature: -0.3139 mT
By below, Biot-Savart quadrature: 0.3139 mT
Field over centre at height 3 nm: 0.3139 mT
Field over centre at height 100 nm: 0.3062 mT
Field over centre at height 1000 nm: 0.2381 mT
Loss from finite width: 0.076 percent
Loss from finite width and length: 0.079 percent
In-plane field at side edge: 0.1570 mT
Out-of-plane field at side edge: 0.757 mT
Same, thin-sheet formula: 0.742 mT
Equal components, distance from edge: 0.210 um
Same, simple formula: 0.207 um
Magnetization (rough): 1.0e+06 A/m
Spin-torque efficiency (rough): 0.10 (no unit)
Net anisotropy field (chosen): 200 mT
Gilbert damping (chosen for fast settling): 0.2 (no unit)
Damping-like field: 3.29 mT
Oersted / damping-like field: 0.0955 (no unit)
Macrospin tilt along x, magnitude: 16.46 mrad
Macrospin tilt along y, magnitude: 1.57 mrad
Magnet/metal current-density ratio: 0.30 (no unit)
Magnet self-field at its faces: 0.0188 mT
Shunting loss at fixed total current: 5.66 percent
Return-wire distance: 50 um
Very long return wire, out-of-plane field: 0.0100 mT
Metal resistivity (rough): 30 uOhm cm
Frequency for induction estimate: 1.0 GHz
Edge-centre quadrature current difference: 0.0073 percent
Same, coupled filaments: 0.0072 percent
Oxide thickness: 300 nm
Oxide thermal conductivity (rough): 1.4 W/(m K)
Joule heat per area: 1.50e+07 W/m2
Temperature rise across oxide: 3.21 K
every check passed
```
